# Supercell stress and membrane tension of stretched graphene: a referee's comment: a program that tests the result

```python
# Result under test: the in-plane stress of a monolayer in a periodic cell,
#   sigma = (1/V) dE/d(strain), tension positive,
# falls as 1/L with the full cell height L once images decouple, while the
# membrane tension N = sigma*L (N/m) is the force per length across a cut.
# Image attraction -C6/r^6 adds K/L^4 to N, K = pi*zeta(4)*rho^2*C6/2,
# with rho the number of atoms per area, and gives sigma_zz*L = 4K/L^4.
# Model: graphene, Xu-Wang-Chan-Ho tight binding; x = armchair direction.
# Internal units: angstrom and eV. Cells are orthorhombic with four atoms.
import itertools
import numpy as np
from numpy.polynomial.polynomial import polyval
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import zeta

TO_GPA = constants.e * 1e30 / 1e9       # eV/angstrom^3 to GPa
TO_N_PER_M = constants.e * 1e20         # eV/angstrom^2 to N/m
# D2 carbon coefficient, 1.75 J nm^6/mol, in eV angstrom^6
C6 = 1.75 / constants.N_A / constants.e * 1e6
CUTOFF = 2.6
# The Dirac points of the unstrained sheet lie at fractions (0, +-1/3).
# A y count divisible by 3 places the shifted mesh evenly around them.
MESH = (24, 42)
UNEVEN_MESH = (10, 16)
SHIFTS = np.array(list(itertools.product(
    range(-1, 2), range(-2, 3), range(-1, 2))))


def hopping_scale(r):
    inner = (1.536329 / r)**2 * np.exp(
        2 * (-(r / 2.18)**6.5 + (1.536329 / 2.18)**6.5))
    tail = polyval(r - 2.45, [6.7392620074314e-3, -8.1885359517898e-2,
                              0.1932365259144, 0.3542874332380])
    return np.where(r < 2.45, inner, tail)


def repulsion_pair(r):
    inner = 8.18555 * (1.64 / r)**3.30304 * np.exp(
        3.30304 * (-(r / 2.1052)**8.6655 + (1.64 / 2.1052)**8.6655))
    tail = polyval(r - 2.57, [2.2504290109e-8, -1.4408640561e-6,
                              2.1043303374e-5, 6.6024390226e-5])
    return np.where(r < 2.57, inner, tail)


def binding_energy(cell, pos, mesh=MESH):
    """Tight-binding energy per cell, with neighbours sought in 3D."""
    n = len(pos)
    vec = (pos[None, None, :, :] - pos[None, :, None, :]
           + (SHIFTS * cell)[:, None, None, :])
    dist = np.linalg.norm(vec, axis=-1)
    s, i, j = np.nonzero((dist > 0.1) & (dist < CUTOFF))
    r = dist[s, i, j]
    u = vec[s, i, j] / r[:, None]
    block = np.zeros((len(r), 4, 4))
    block[:, 0, 0] = -5.0
    block[:, 0, 1:] = 4.7 * u
    block[:, 1:, 0] = -4.7 * u
    block[:, 1:, 1:] = ((5.5 + 1.55) * u[:, :, None] * u[:, None, :]
                        - 1.55 * np.eye(3))
    block *= hopping_scale(r)[:, None, None]
    # Quarter of a shifted mesh: time reversal and the mirror y -> -y,
    # which every structure used here possesses, supply the rest.
    kx = (np.arange(mesh[0] // 2) + 0.5) / mesh[0]
    ky = (np.arange(mesh[1] // 2) + 0.5) / mesh[1]
    k = np.array(list(itertools.product(kx, ky)))
    phase = np.exp(2j * np.pi * k @ SHIFTS[s][:, :2].T)
    ham = np.zeros((len(k), n, 4, n, 4), dtype=complex)
    for b in range(len(r)):
        ham[:, i[b], :, j[b], :] += phase[:, b, None, None] * block[b]
    ham = ham.reshape(len(k), 4 * n, 4 * n)
    ham += np.diag(np.tile([-2.99, 3.71, 3.71, 3.71], n))
    levels = np.linalg.eigvalsh(ham)
    band = 2 * levels[:, :2 * n].sum() / len(k)
    density = np.bincount(i, weights=repulsion_pair(r), minlength=n)
    repulsion = polyval(density, [
        -2.5909765118191, 0.5721151498619, -1.7896349903996e-3,
        2.3539221516757e-5, -1.24251169551587e-7]).sum()
    return band + repulsion


def image_energy(cell, pos):
    """Explicit lattice sum of -C6/r^6 between the sheet and its images."""
    h = int(round(cell[2]))
    x = np.arange(-2 * h, 2 * h + 1) * cell[0]
    y = np.arange(-int(3.5 * h), int(3.5 * h) + 1) * cell[1]
    total = 0.0
    for p, q in itertools.product(pos, pos):
        plane = ((x + q[0] - p[0])**2)[:, None] \
            + ((y + q[1] - p[1])**2)[None, :]
        for layer in range(1, 9):
            r2 = plane + (layer * cell[2])**2
            total += 2 * np.sum(1 / (r2 * r2 * r2))
    return -0.5 * C6 * total


def full_energy(cell, pos):
    return binding_energy(cell, pos) + image_energy(cell, pos)


def stress(cell, pos, axis, energy):
    """Normal stress from uniform strain of the 3D cell, eV/angstrom^3."""
    h = 1e-3
    values = []
    for sign in (1, -1):
        stretch = np.ones(3)
        stretch[axis] += sign * h
        values.append(energy(cell * stretch, pos * stretch))
    return (values[0] - values[1]) / (2 * h) / np.prod(cell)


def cut_tension(cell, pos, energy):
    """Force per edge length when only the cell boundary is opened."""
    step = np.array([1e-3, 0, 0])
    return (energy(cell + step, pos) - energy(cell - step, pos)) \
        / (2 * step[0]) / cell[1]


def atoms(lx, ly, bond):
    return np.array([[0, 0, 0], [bond, 0, 0], [lx / 2, ly / 2, 0],
                     [lx / 2 + bond, ly / 2, 0]], dtype=float)


def relaxed_atoms(lx, ly):
    cell = np.array([lx, ly, 20.0])
    best = minimize_scalar(
        lambda d: binding_energy(cell, atoms(lx, ly, d)),
        bounds=(0.93 * lx / 3, 1.07 * lx / 3), method="bounded",
        options={"xatol": 1e-6})
    return atoms(lx, ly, best.x), best.x


# Equilibrium of the isolated sheet
def isotropic_energy(a):
    lx = np.sqrt(3) * a
    return binding_energy(np.array([lx, a, 20.0]), atoms(lx, a, lx / 3))


a0 = minimize_scalar(isotropic_energy, bounds=(2.35, 2.58),
                     method="bounded", options={"xatol": 1e-7}).x
lx0 = np.sqrt(3) * a0
assert 1.38 < lx0 / 3 < 1.46


def sheet_tension(strain):
    """Tension of the isolated sheet at fixed width, in N/m."""
    lx = lx0 * (1 + strain)
    pos, _ = relaxed_atoms(lx, a0)
    cell = np.array([lx, a0, 20.0])
    return stress(cell, pos, 0, binding_energy) * cell[2] * TO_N_PER_M


# Both tensions must vanish at rest; the uneven mesh is a comparison
rest_cell = np.array([lx0, a0, 20.0])
rest_pos = atoms(lx0, a0, lx0 / 3)
rest_tension = sheet_tension(0.0)
rest_yy = stress(rest_cell, rest_pos, 1, binding_energy) \
    * 20.0 * TO_N_PER_M
uneven = [stress(rest_cell, rest_pos, ax,
                 lambda c, p: binding_energy(c, p, UNEVEN_MESH))
          * 20.0 * TO_N_PER_M for ax in (0, 1)]
assert abs(rest_tension) < 0.01, rest_tension
assert abs(rest_yy) < 0.01, rest_yy

# Stretched sheet in cells of different height
strain = 0.01
lx = lx0 * (1 + strain)
pos, bond = relaxed_atoms(lx, a0)
area = lx * a0
rho = len(pos) / area
K = np.pi * zeta(4) * rho**2 * C6 / 2
base_cell = np.array([lx, a0, 20.0])
isolated = [stress(base_cell, pos, ax, binding_energy) * 20.0 * TO_N_PER_M
            for ax in (0, 1)]
heights = np.array([5.0, 10.0, 20.0, 40.0])
sig = np.array([[stress(np.array([lx, a0, L]), pos, ax, full_energy)
                 for ax in range(3)] for L in heights])
sig_gpa = sig * TO_GPA
tension = sig * heights[:, None] * TO_N_PER_M
image_part = tension[:, 0] - isolated[0]
image_formula = K / heights**4 * TO_N_PER_M
assert np.allclose(image_part, image_formula, rtol=0.02, atol=1e-6)
assert np.allclose(tension[:, 1] - isolated[1], image_formula,
                   rtol=0.02, atol=1e-6)
assert np.allclose(tension[:, 2], 4 * image_formula, rtol=0.02, atol=1e-6)
power = np.diff(np.log(sig[:, 0])) / np.diff(np.log(heights))
assert abs(power[-1] + 1) < 1e-3
assert abs(power[0] + 1) > 5 * abs(power[-1] + 1)

# Mechanical meaning: force across a cut, relaxed and unrelaxed sheet
cut = cut_tension(base_cell, pos, full_energy) * TO_N_PER_M
assert abs(cut / tension[2, 0] - 1) < 2e-3
affine = atoms(lx, a0, lx / 3)
affine_uniform = stress(base_cell, affine, 0, full_energy) \
    * 20.0 * TO_N_PER_M
affine_cut = cut_tension(base_cell, affine, full_energy) * TO_N_PER_M
assert abs(affine_cut / affine_uniform - 1) > 0.02

# Sampling of the Brillouin zone
dense = stress(base_cell, pos, 0,
               lambda c, p: binding_energy(c, p, (48, 84))) \
    * 20.0 * TO_N_PER_M
assert abs(dense / isolated[0] - 1) < 0.01

# Wrong factor: empty gap instead of full height
thickness = 3.35
gap_product = sig[:, 0] * (heights - thickness) * TO_N_PER_M
assert gap_product[3] / gap_product[1] > 1.2
declared = isolated[0] / (thickness * 0.1)

# Strain at which cells of two heights give the same stress reading
reading = 1.0
equal_strain = [brentq(lambda e: sheet_tension(e) - reading * L * 0.1,
                       0.0, 0.025, xtol=1e-5) for L in (10.0, 20.0)]
assert 1.9 < equal_strain[1] / equal_strain[0] < 2.2
assert abs(TO_N_PER_M / TO_GPA - 0.1) < 1e-12

print(f"equilibrium lattice constant: {a0:.4f} angstrom")
print(f"equilibrium bond length: {lx0 / 3:.4f} angstrom")
print(f"tension at zero strain: N_xx = {rest_tension:.5f} N/m, "
      f"N_yy = {rest_yy:.5f} N/m")
print(f"same on uneven 10 x 16 k mesh: N_xx = {uneven[0]:.5f} N/m, "
      f"N_yy = {uneven[1]:.5f} N/m")
print(f"applied armchair strain, fixed width: {100 * strain:.1f} %")
print(f"stretched cell length Lx: {lx:.4f} angstrom")
print(f"cell width Ly: {a0:.4f} angstrom")
print(f"cell area: {area:.4f} angstrom^2")
print(f"relaxed bond along x: {bond:.4f} angstrom")
print(f"unrelaxed bond along x: {lx / 3:.4f} angstrom")
print(f"C6 coefficient: {C6:.3f} eV angstrom^6")
print(f"atom density: {rho:.4f} per angstrom^2")
print(f"image constant K: {K:.4f} eV angstrom^2")
print(f"isolated sheet N_xx: {isolated[0]:.4f} N/m")
print(f"isolated sheet N_yy: {isolated[1]:.4f} N/m")
print(f"N_xx / strain: {isolated[0] / strain:.1f} N/m")
for m, L in enumerate(heights):
    print(f"L = {L:.0f} angstrom: sigma_xx = {sig_gpa[m, 0]:.4f} GPa, "
          f"sigma_yy = {sig_gpa[m, 1]:.4f} GPa")
    print(f"  sigma_zz = {sig_gpa[m, 2]:.3e} GPa")
    print(f"  sigma_xx*L = {tension[m, 0]:.4f} N/m, "
          f"sigma_yy*L = {tension[m, 1]:.4f} N/m")
    print(f"  image part of N_xx: sum {image_part[m]:.3e} N/m, "
          f"formula {image_formula[m]:.3e} N/m")
    print(f"  sigma_xx*(L - 3.35 angstrom) = {gap_product[m]:.4f} N/m")
for m in range(3):
    print(f"power of L in sigma_xx, {heights[m]:.0f} to "
          f"{heights[m + 1]:.0f} angstrom: {power[m]:.5f}")
print(f"force per length across cut, L = 20 angstrom: {cut:.4f} N/m")
print(f"unrelaxed sheet, uniform strain: {affine_uniform:.4f} N/m")
print(f"unrelaxed sheet, across cut: {affine_cut:.4f} N/m")
print(f"isolated N_xx on denser k mesh: {dense:.4f} N/m")
print(f"declared thickness (convention): {thickness:.2f} angstrom")
print(f"N_xx / declared thickness: {declared:.3f} GPa")
print(f"common stress reading: {reading:.1f} GPa")
for L, e in zip((10.0, 20.0), equal_strain):
    print(f"strain giving that reading at L = {L:.0f} angstrom: "
          f"{100 * e:.3f} %")
print("every check passed")
```

Printed output:

```
equilibrium lattice constant: 2.4554 angstrom
equilibrium bond length: 1.4176 angstrom
tension at zero strain: N_xx = -0.00005 N/m, N_yy = -0.00078 N/m
same on uneven 10 x 16 k mesh: N_xx = 0.02714 N/m, N_yy = -0.02664 N/m
applied armchair strain, fixed width: 1.0 %
stretched cell length Lx: 4.2954 angstrom
cell width Ly: 2.4554 angstrom
cell area: 10.5470 angstrom^2
relaxed bond along x: 1.4282 angstrom
unrelaxed bond along x: 1.4318 angstrom
C6 coefficient: 18.137 eV angstrom^6
atom density: 0.3793 per angstrom^2
image constant K: 4.4352 eV angstrom^2
isolated sheet N_xx: 3.1685 N/m
isolated sheet N_yy: 0.9634 N/m
N_xx / strain: 316.9 N/m
L = 5 angstrom: sigma_xx = 6.5640 GPa, sigma_yy = 2.1536 GPa
  sigma_zz = 9.091e-01 GPa
  sigma_xx*L = 3.2820 N/m, sigma_yy*L = 1.0768 N/m
  image part of N_xx: sum 1.135e-01 N/m, formula 1.137e-01 N/m
  sigma_xx*(L - 3.35 angstrom) = 1.0831 N/m
L = 10 angstrom: sigma_xx = 3.1756 GPa, sigma_yy = 0.9704 GPa
  sigma_zz = 2.841e-02 GPa
  sigma_xx*L = 3.1756 N/m, sigma_yy*L = 0.9704 N/m
  image part of N_xx: sum 7.092e-03 N/m, formula 7.106e-03 N/m
  sigma_xx*(L - 3.35 angstrom) = 2.1118 N/m
L = 20 angstrom: sigma_xx = 1.5845 GPa, sigma_yy = 0.4819 GPa
  sigma_zz = 8.877e-04 GPa
  sigma_xx*L = 3.1690 N/m, sigma_yy*L = 0.9638 N/m
  image part of N_xx: sum 4.432e-04 N/m, formula 4.441e-04 N/m
  sigma_xx*(L - 3.35 angstrom) = 2.6382 N/m
L = 40 angstrom: sigma_xx = 0.7921 GPa, sigma_yy = 0.2408 GPa
  sigma_zz = 2.774e-05 GPa
  sigma_xx*L = 3.1685 N/m, sigma_yy*L = 0.9634 N/m
  image part of N_xx: sum 2.770e-05 N/m, formula 2.776e-05 N/m
  sigma_xx*(L - 3.35 angstrom) = 2.9032 N/m
power of L in sigma_xx, 5 to 10 angstrom: -1.04753
power of L in sigma_xx, 10 to 20 angstrom: -1.00302
power of L in sigma_xx, 20 to 40 angstrom: -1.00019
force per length across cut, L = 20 angstrom: 3.1692 N/m
unrelaxed sheet, uniform strain: 3.3951 N/m
unrelaxed sheet, across cut: 2.4528 N/m
isolated N_xx on denser k mesh: 3.1671 N/m
declared thickness (convention): 3.35 angstrom
N_xx / declared thickness: 9.458 GPa
common stress reading: 1.0 GPa
strain giving that reading at L = 10 angstrom: 0.313 %
strain giving that reading at L = 20 angstrom: 0.628 %
every check passed
```
